# The off-diagonal 1S–2S Bethe logarithm from a symmetrized self-energy: a program that tests the result

```python
"""Off-diagonal Bethe logarithm ln k0(1S,2S) of a hydrogenic atom.

Result under test (Z-scaled atomic units, hbar = m = e = Z = 1):
  ln k0(a,b) = (1/2C) sum over E in {Ea,Eb} of <a|p (H-E) ln(2(H-E)) p|b>,
  C = 2 pi psi_a(0) psi_b(0) = 2/(na nb)^(3/2),  argument of ln in Z^2 Ry,
evaluated from a Sturmian sum for the Coulomb resolvent.

Symbols: kappa photon energy, K cutoff, tau = sqrt(2(kappa-E)), t = 1/tau,
D = <a|p^2|b>, P = <a|p 1/(H-E+kappa) p|b>, F = D - kappa P.
The independent road is an explicit sum over bound and continuum P states.
"""
import numpy as np
from mpmath import mp, mpf
from scipy import constants as const
from scipy.special import eval_genlaguerre, xlogy

mp.dps = 50
PAIRS = [(1, 1), (2, 2), (1, 2)]


def local_coefficient(a, b):
    return 2 / mp.sqrt(mpf(a * b) ** 3)


def p_squared(a, b):
    return 8 * mp.sqrt(2) / 27 if a != b else mpf(1) / a**2


def one_energy_coefficient(a, b, n_ref):
    """<a|p (H-E) p|b> with E = -1/(2 n_ref^2)."""
    mean_energy = -(mpf(1) / a**2 + mpf(1) / b**2) / 4
    energy = -mpf(1) / (2 * n_ref**2)
    return local_coefficient(a, b) + (mean_energy - energy) * p_squared(a, b)


# ---------- Sturmian road ----------
def projection_parts(state, tau):
    """<S_n|r R'> = sqrt(n(n^2-1)) * front * ratio^n * (c0 + c1 n)."""
    if state == 1:
        return (-8 * tau**2 / (1 - tau**2) ** 2,
                (1 - tau) / (1 + tau), mpf(1), mpf(0))
    half = mpf(1) / 2
    return (2 * mp.sqrt(2) * tau**2 / (half**2 - tau**2) ** 3,
            (half - tau) / (half + tau), half**2 + tau**2, -tau / 2)


def resolvent_sturmian(a, b, t):
    """Closed form of the Sturmian sum for P."""
    fa, ra, a0, a1 = projection_parts(a, 1 / t)
    fb, rb, b0, b1 = projection_parts(b, 1 / t)
    q = ra * rb
    p0, p1, p2 = a0 * b0, a0 * b1 + a1 * b0, a1 * b1
    lerch = 6 * q**2 / (2 - t) * mp.hyp2f1(4, 2 - t, 3 - t, q)
    moment3 = 6 * q**2 / (1 - q) ** 4
    moment4 = 12 * q**2 * (1 + q) / (1 - q) ** 5
    total = ((p0 + p1 * t + p2 * t**2) * lerch
             + (p1 + p2 * t) * moment3 + p2 * moment4)
    return fa * fb * t * total


def subtracted_element(a, b, n_ref, t):
    kappa = (1 / t**2 - mpf(1) / n_ref**2) / 2
    return p_squared(a, b) - kappa * resolvent_sturmian(a, b, t)


def log_moment_sturmian(a, b, n_ref, points=40):
    """<a|p (H-E) ln(2(H-E)) p|b> by quadrature over t = n_ref s^2."""
    x, w = np.polynomial.legendre.leggauss(points)
    coefficient = one_energy_coefficient(a, b, n_ref)
    integral = 0.0
    for s, weight in zip((x + 1) / 2, w / 2):
        t = mpf(float(n_ref * s * s))
        rest = subtracted_element(a, b, n_ref, t) - 2 * coefficient * t**2
        integral += weight * 2 * n_ref * s * float(rest / t**3)
    return float(-2 * coefficient * mp.log(n_ref)) - integral


# ---------- explicit P-state spectrum ----------
def continuum_amplitudes(k):
    """Magnitudes of <kP|r R'> for energy-normalized waves, states 1S, 2S."""
    sommerfeld = 1 / np.sqrt(-np.expm1(-2 * np.pi / k))
    amp1 = 8 * (1 + k**2) ** -1.5 * np.exp(-2 * np.arctan(k) / k)
    amp2 = (32 * np.sqrt(2) * np.sqrt(1 + k**2) / (1 + 4 * k**2) ** 2
            * np.exp(-2 * np.arctan(2 * k) / k))
    return amp1 * sommerfeld, amp2 * sommerfeld


n = np.arange(2, 200001, dtype=float)
common = n * np.sqrt(n * (n**2 - 1))
bound1 = 8 * common * np.exp(n * np.log1p(-2 / (n + 1))) / (n**2 - 1) ** 2
bound2 = np.zeros_like(n)      # 2P does not couple to 2S through p
m = n[1:]
bound2[1:] = (32 * np.sqrt(2) * common[1:]
              * np.exp(m * np.log1p(-4 / (m + 2))) / (m**2 - 4) ** 2)
step = 0.02
k_grid = np.exp(np.arange(-20.0, 40.0, step))
cont1, cont2 = continuum_amplitudes(k_grid)
measure = np.sqrt(step) * k_grid      # dE = k dk = k^2 d(ln k)
energies = np.concatenate([-0.5 / n**2, k_grid**2 / 2])
amplitude = {1: np.concatenate([bound1, cont1 * measure]),
             2: np.concatenate([bound2, cont2 * measure])}
is_bound = energies < 0


def log_terms_spectral(a, b, n_ref):
    gap = energies + 0.5 / n_ref**2
    return amplitude[a] * amplitude[b] * xlogy(gap, 2 * gap)


def cutoff_remainder(cutoff_ry):
    """Finite-cutoff part beyond the logarithmic form, for 1S-2S."""
    total = 0.0
    for n_ref in (1, 2):
        gap = energies + 0.5 / n_ref**2
        total += np.sum(amplitude[1] * amplitude[2] * gap
                        * np.log1p(2 * gap / cutoff_ry))
    return total / (2 * float(local_coefficient(1, 2)))


# Test: canonical effective Hamiltonian gives the average of two resolvents.
# The deviation at finite coupling is of relative order strength^2.
rng = np.random.default_rng(3)
model = np.array([-0.5, -0.125])
outer = np.linspace(0.4, 2.5, 6)
coupling = rng.normal(size=(2, 6))


def effective_element(strength):
    """Exact off-diagonal effective element divided by strength^2."""
    full = np.diag(np.concatenate([model, outer]))
    full[:2, 2:] = strength * coupling
    full[2:, :2] = strength * coupling.T
    values, vectors = np.linalg.eigh(full)
    left, _, right = np.linalg.svd(vectors[:2, :2])
    rotation = left @ right
    matrix = rotation @ np.diag(values[:2]) @ rotation.T
    return matrix[0, 1] / strength**2


at_energy = [np.sum(coupling[0] * coupling[1] / (e - outer)) for e in model]
strong, weak = effective_element(1e-3), effective_element(5e-4)
extrapolated = (4 * weak - strong) / 3
deviation_ratio = (strong - np.mean(at_energy)) / (weak - np.mean(at_energy))
assert abs(extrapolated - np.mean(at_energy)) < 1e-5
assert abs(deviation_ratio - 4) < 0.1
assert abs(extrapolated - at_energy[0]) > 1e-2

# Test: radial integrals by direct quadrature
x, w = np.polynomial.legendre.leggauss(120)
r, wr = 30 * (x + 1), 30 * w
slope = {1: -2 * np.exp(-r),
         2: (r / 4 - 1) * np.exp(-r / 2) / np.sqrt(2)}
for a, b in PAIRS:
    assert abs(np.sum(wr * r**2 * slope[a] * slope[b])
               - float(p_squared(a, b))) < 1e-11
tau_test, n_test = 0.7, 5
z = 2 * tau_test * r
norm = np.sqrt(n_test * (n_test**2 - 1))
sturmian = z**2 * np.exp(-z / 2) * eval_genlaguerre(n_test - 2, 3, z) / norm
for state in (1, 2):
    front, ratio, c0, c1 = projection_parts(state, mpf(tau_test))
    formula = norm * float(front * ratio**n_test * (c0 + c1 * n_test))
    assert abs(np.sum(wr * sturmian * r * slope[state]) - formula) < 1e-10

# Test: continuum amplitudes against Coulomb waves at k = 1
with mp.workdps(20):
    wave = np.array([float(mp.re(mp.coulombf(1, -1, mpf(float(v)))))
                     for v in r])
wave *= np.sqrt(2 / np.pi)
for state, expected in zip((1, 2), continuum_amplitudes(1.0)):
    assert abs(np.sum(wr * wave * r * slope[state]) + expected) < 1e-8

# Test: completeness and locality of the symmetrized cutoff coefficient
for a, b in PAIRS:
    weight = amplitude[a] * amplitude[b]
    mean_energy = -(1 / a**2 + 1 / b**2) / 4
    assert abs(weight.sum() - float(p_squared(a, b))) < 1e-9
    assert abs(np.sum(weight * (energies - mean_energy))
               - float(local_coefficient(a, b))) < 1e-9

# Test: Sturmian resolvent at kappa = 1 hartree, E = E(1S)
t_one = mpf(float(1 / np.sqrt(3)))
fa, ra, a0, a1 = projection_parts(1, 1 / t_one)
fb, rb, b0, b1 = projection_parts(2, 1 / t_one)
terms = [float(fa * fb * j * (j * j - 1) * (ra * rb) ** j
               * (a0 + a1 * j) * (b0 + b1 * j) / (j / t_one - 1))
         for j in range(2, 60)]
closed = float(resolvent_sturmian(1, 2, t_one))
spectral = np.sum(amplitude[1] * amplitude[2] / (energies + 1.5))
assert abs(sum(terms) - closed) < 1e-12
assert abs(spectral - closed) < 1e-9

# Bethe logarithms by both roads
bethe, bethe_spectral, moments = {}, {}, {}
for a, b in PAIRS:
    c_ab = float(local_coefficient(a, b))
    moments[a, b] = [log_moment_sturmian(a, b, ref) for ref in (a, b)]
    bethe[a, b] = sum(moments[a, b]) / (2 * c_ab)
    bethe_spectral[a, b] = sum(log_terms_spectral(a, b, ref).sum()
                               for ref in (a, b)) / (2 * c_ab)
    assert abs(bethe[a, b] - bethe_spectral[a, b]) < 1e-9
off = bethe[1, 2]
c_off = float(local_coefficient(1, 2))
both = (log_terms_spectral(1, 2, 1) + log_terms_spectral(1, 2, 2)) / (2 * c_off)
bound_share, continuum_share = both[is_bound].sum(), both[~is_bound].sum()

# Finite cutoff: direct photon integral of the Sturmian element
cutoff = 1000.0
x, w = np.polynomial.legendre.leggauss(36)
bracket = 0.0
for n_ref in (1, 2):
    low, high = -0.5 * np.log(cutoff + 1 / n_ref**2), np.log(n_ref)
    for node, weight in zip(x, w):
        t = mpf(float(np.exp((high + low) / 2 + (high - low) / 2 * node)))
        value = float(subtracted_element(1, 2, n_ref, t) / t**2)
        bracket += weight * (high - low) / 2 * value / (2 * c_off)
log_form = np.log(cutoff) - off
corrected = log_form + 8 / np.sqrt(cutoff)
assert abs(bracket - log_form - cutoff_remainder(cutoff)) < 1e-8
tail_coefficient = cutoff_remainder(1e10) * 1e5
assert abs(tail_coefficient - 8) < 0.02

# Hydrogen numbers
alpha = const.fine_structure
rest_energy = const.m_e * const.c**2
scale = 4 * alpha**5 * rest_energy / (3 * np.pi * np.sqrt(8)) / const.h / 1e6
rydberg_ev = alpha**2 * rest_energy / 2 / const.e

print("Z-scaled atomic units (Z = 1) unless another unit is named")
print(f"Matrix model: deviation ratio, halved coupling {deviation_ratio:.4f}")
print(f"D = <1S|p^2|2S>                        {float(p_squared(1, 2)):.8f}")
print(f"C = 2 pi psi_1S(0) psi_2S(0)           {c_off:.8f}")
for ref in (1, 2):
    c_e = float(one_energy_coefficient(1, 2, ref))
    print(f"C_E at E({ref}S)                          {c_e:.8f}")
    print(f"  ratio C_E/C                          {c_e / c_off:.8f}")
    print(f"  B_E, Sturmian                        {moments[1, 2][ref-1]:.8f}")
print("Resolvent element P at kappa = 1 hartree, E = E(1S):")
print(f"  tau                                  {float(1 / t_one):.6f}")
print(f"  q                                    {float(ra * rb):.6f}")
for last in (2, 3, 4, 6, 10):
    print(f"  Sturmian sum n = 2..{last:<2d}               "
          f"{sum(terms[:last - 1]):.10f}")
print(f"  closed form                          {closed:.10f}")
print(f"  sum over P states                    {spectral:.10f}")
print("Bethe logarithms (argument in Z^2 Ry), Sturmian | P-state sum:")
for a, b in PAIRS:
    print(f"  ln k0({a}S,{b}S)   {bethe[a, b]:.9f} | {bethe_spectral[a, b]:.9f}")
print(f"Mean of the two diagonal logarithms    "
      f"{(bethe[1, 1] + bethe[2, 2]) / 2:.9f}")
print(f"Bound-state share of ln k0(1S,2S)      {bound_share:.6f}")
print(f"Continuum share of ln k0(1S,2S)        {continuum_share:.6f}")
print(f"k0(1S,2S), Z = 1                       {np.exp(off):.5f} Ry")
print(f"k0(1S,2S), Z = 1                       {np.exp(off)*rydberg_ev:.3f} eV")
print(f"sqrt(K/Ry) * remainder at K = 1e10 Ry  {tail_coefficient:.5f}")
print("Hydrogen, infinite nuclear mass, low-energy element M/h:")
print(f"  prefactor                            {scale:.5f} MHz")
print(f"  Bethe-log part, -prefactor*ln k0     {-scale * off:.4f} MHz")
print(f"  chosen cutoff K                      {cutoff:.0f} Ry")
print(f"  K/(m c^2)                            {cutoff * alpha**2 / 2:.5f}")
print(f"  bracket, finite K                    {bracket:.6f}")
print(f"  bracket, logarithmic form            {log_form:.6f}")
print(f"  bracket, with 8/sqrt(K/Ry)           {corrected:.6f}")
print(f"  M/h, finite K                        {scale * bracket:.4f} MHz")
print(f"  M/h, logarithmic form                {scale * log_form:.4f} MHz")
print(f"  M/h, with 8/sqrt(K/Ry)               {scale * corrected:.4f} MHz")
print("success")
```

Running it gives:

```
Z-scaled atomic units (Z = 1) unless another unit is named
Matrix model: deviation ratio, halved coupling 3.9998
D = <1S|p^2|2S>                        0.41902624
C = 2 pi psi_1S(0) psi_2S(0)           0.70710678
C_E at E(1S)                          0.78567420
  ratio C_E/C                          1.11111111
  B_E, Sturmian                        2.18550869
C_E at E(2S)                          0.62853936
  ratio C_E/C                          0.88888889
  B_E, Sturmian                        1.98298603
Resolvent element P at kappa = 1 hartree, E = E(1S):
  tau                                  1.732051
  q                                    0.147903
  Sturmian sum n = 2..2                0.1979353110
  Sturmian sum n = 2..3                0.2274682871
  Sturmian sum n = 2..4                0.2249297968
  Sturmian sum n = 2..6                0.2208830337
  Sturmian sum n = 2..10               0.2204576494
  closed form                          0.2204566111
  sum over P states                    0.2204566111
Bethe logarithms (argument in Z^2 Ry), Sturmian | P-state sum:
  ln k0(1S,1S)   2.984128556 | 2.984128556
  ln k0(2S,2S)   2.811769893 | 2.811769893
  ln k0(1S,2S)   2.947570885 | 2.947570885
Mean of the two diagonal logarithms    2.897949224
Bound-state share of ln k0(1S,2S)      -0.011821
Continuum share of ln k0(1S,2S)        2.959392
k0(1S,2S), Z = 1                       19.05960 Ry
k0(1S,2S), Z = 1                       259.319 eV
sqrt(K/Ry) * remainder at K = 1e10 Ry  7.99911
Hydrogen, infinite nuclear mass, low-energy element M/h:
  prefactor                            383.65856 MHz
  Bethe-log part, -prefactor*ln k0     -1130.8608 MHz
  chosen cutoff K                      1000 Ry
  K/(m c^2)                            0.02663
  bracket, finite K                    4.187917
  bracket, logarithmic form            3.960184
  bracket, with 8/sqrt(K/Ry)           4.213167
  M/h, finite K                        1606.7300 MHz
  M/h, logarithmic form                1519.3586 MHz
  M/h, with 8/sqrt(K/Ry)               1616.4174 MHz
success
```
